# A Falling Island Count Does Not Prove Ostwald Ripening

## Four islands become two

Take four one-layer islands, each of area $A$, on a surface that neither gains nor loses atoms. Later there are two islands, each of area $2A$. Two histories lead there.

In the first, the islands wander over the surface as whole bodies. Two meet and fuse, then the other two do the same. No atom has left an island for the open terrace.

In the second, the islands stay in place. Two of them lose atoms to the terrace and vanish, one after the other, while the other two collect these atoms. An area $2A$, half of the total, has been carried across the terrace.

The count went from four to three to two both times, and the final areas agree. The second history is Ostwald ripening: net evaporation from small islands feeds large ones. The first is diffusion and coalescence. The count cannot tell them apart here. One might hope that the time dependence of the count for many islands would do so. The following pair of models shows that it need not.

The algebra is in atomic units, with $kT$ denoting an energy. Since $\hbar$ does not appear, the formulas hold in any consistent units; numbers are given in nm, eV, s and K. Islands are discs of area $\pi R^2$, $N$ is their number per unit area, and $\Theta$ is the covered fraction of the surface. There is no deposition or desorption, and the atoms on the open terrace are too few to matter in $\Theta$.

## Model A: islands merge and never evaporate

Let $n(A,t)\,dA$ be the number of islands per unit area of surface with areas between $A$ and $A+dA$. In mean field, where positions are uncorrelated, let any two islands merge with the same coefficient $K$:
$$\frac{\partial n(A)}{\partial t}=\frac K2\int_0^A n(A')\,n(A-A')\,dA'-KN\,n(A).$$
The factor $\tfrac12$ prevents each pair from being counted twice. Integration over $A$ turns the double integral into $N^2$, so
$$\frac{dN}{dt}=\frac K2N^2-KN^2=-\frac K2N^2 .$$
Dividing by $-N^2$ gives $d(1/N)/dt=K/2$, hence
$$N(t)=\frac{N_0}{1+KN_0t/2}.\tag{1}$$

The size distribution can be followed too. Try $n=(N^2/\Theta)e^{-NA/\Theta}$, which has total number $N$ and total area $\Theta$. The convolution integral is $(N^4/\Theta^2)A\,e^{-NA/\Theta}$, so the right side of the rate equation is
$$K\left(\frac{N^4A}{2\Theta^2}-\frac{N^3}{\Theta}\right)e^{-NA/\Theta}.$$
The left side is $\dot N\,(2N/\Theta-N^2A/\Theta^2)\,e^{-NA/\Theta}$. With $\dot N=-KN^2/2$ the two agree. An exponential distribution therefore stays exponential, with a growing mean area $\Theta/N$.

## Model B: islands evaporate and never move

Let $\gamma$ be the edge energy per length and $\Omega=a^2$ the area of one atom. An island of $s$ atoms has $\pi R^2=s\Omega$, so $dR/ds=\Omega/(2\pi R)$. Its edge energy $2\pi R\gamma$ rises per added atom by
$$\mu(R)=2\pi\gamma\,\frac{dR}{ds}=\frac{\gamma\Omega}{R}.$$
This is the Gibbs–Thomson energy: atoms are bound less well to small islands.

Let $\Gamma$ be the detachment rate per edge site of a straight edge. At a curved edge it becomes $\Gamma e^{\ell/R}$, with the capillary length $\ell=\gamma\Omega/kT$. Assume that attachment is the slow step. The terrace atoms then have a uniform density and attach at one rate $\Gamma\sigma$ per site everywhere. With $2\pi R/a$ edge sites,
$$\frac{ds}{dt}=\frac{2\pi R}{a}\,\Gamma\left(\sigma-e^{\ell/R}\right),\qquad \frac{dR}{dt}=a\Gamma\left(\sigma-e^{\ell/R}\right).$$
For $\ell\ll R$ we expand $e^{\ell/R}\approx1+\ell/R$ and write $\sigma-1=\ell/R_c$:
$$\frac{dR}{dt}=k\left(\frac1{R_c}-\frac1R\right),\qquad k=a\ell\Gamma .\tag{2}$$
Islands smaller than $R_c$ shrink and larger ones grow. Conservation of area requires $\sum R\,dR/dt=0$, that is $\sum(R/R_c-1)=0$, so $R_c$ is the mean radius.

We look for a distribution whose shape in $u=R/R_c$ does not change. Then $\Theta=\pi NR_c^2\langle u^2\rangle$ makes $N$ proportional to $R_c^{-2}$. Let $R_c^2=R_{c0}^2+kt/2$, so that $R_c\dot R_c=k/4$; the result will justify this choice. It follows that
$$\frac{du}{dt}=\frac{k}{R_c^2}\left(1-\frac1u-\frac u4\right)=-\frac{k}{R_c^2}\,\frac{(2-u)^2}{4u},\qquad \frac{dN}{dt}=-\frac{k}{2R_c^2}N .$$
Every island with $u<2$ moves towards smaller $u$.

Let $S(u)$ be the fraction of islands above $u$ and $P=-S'$ the probability density. The number $NS(u)$ changes because islands cross $u$ downwards:
$$\frac{d(NS)}{dt}=-NP\,\frac{k}{R_c^2}\,\frac{(2-u)^2}{4u}.$$
Inserting $dN/dt$ and cancelling $-Nk/R_c^2$ leaves $S/2=-S'(2-u)^2/(4u)$. With $y=2-u$ this reads
$$\frac{d\ln S}{dy}=\frac{2(2-y)}{y^2}=\frac4{y^2}-\frac2y .$$
Integration with $S=1$ at $u=0$ gives
$$S(u)=\frac{4}{(2-u)^2}\,e^{\,2-4/(2-u)},\qquad 0\le u<2 .\tag{3}$$

It remains to confirm that the mean radius is $R_c$. Since $\langle u\rangle=\int_0^2S\,du$, the substitution $v=4/y$ gives $\langle u\rangle=\int_2^\infty e^{2-v}dv=1$. Area is therefore conserved, and the assumed growth law is consistent. From $N\propto R_c^{-2}$,
$$N(t)=\frac{N_0}{1+kt/(2R_{c0}^2)}.\tag{4}$$

## The same curve, different transport

Equations (1) and (4) coincide at all times when
$$KN_0=\frac{k}{R_{c0}^2}.\tag{5}$$
With $N_0$ and $\Theta$ held equal in the two models, the mean island area $\Theta/N$ also agrees at every moment. Within these mean-field models, a more precise value of the mean count would not help.

The transport of atoms differs. In model B the fraction of islands that are shrinking is $1-S(1)=1-4e^{-2}\approx0.46$. The area they shed follows from $R\,dR/dt=k(u-1)$. Per unit time it is $2\pi kN I$, with
$$I=\int_0^1(1-u)P\,du=1-\int_0^1S\,du=1-(1-e^{-2})=e^{-2}.$$
The second form comes from integration by parts, the third from the substitution $v=4/y$, which now runs from 2 to 4. Dividing by the total area $\pi NR_c^2\langle u^2\rangle$ gives the rate $2kI/(R_c^2\langle u^2\rangle)$. Since $-d\ln N/dt=k/(2R_c^2)$, the share of the total area shed while $N$ halves is
$$\frac{4\ln2\;e^{-2}}{\langle u^2\rangle}\approx0.34,$$
where numerical integration gives $\langle u^2\rangle=1.109$. In model A the corresponding share is zero. The same count can thus accompany a transfer of a third of all island material, or none.

## The general statement

**Statement.** At fixed coverage, without nucleation or break-up of islands, the loss of islands equals the number of mergers plus the number of complete dissolutions. The count determines this sum and not its two parts. Mergers alone lower the count for any non-negative merger kernel that is not zero for all sizes present.

**Proof.** A merger replaces two islands by one, and a dissolution removes one. Each lowers the count by one, and by assumption nothing else changes it. If $m$ and $e$ are their rates per unit area,
$$\frac{dN}{dt}=-(m+e).\tag{6}$$
One equation does not fix two unknown rates. Models A and B show that this ambiguity is physical: one has $e=0$, the other $m=0$, and $N(t)$ is the same.

For the last claim, let $n_i$ be the density of islands with $i$ atoms and $K_{ij}=K_{ji}\ge0$ the kernel. In mean field,
$$\frac{dn_s}{dt}=\frac12\sum_{i+j=s}K_{ij}n_in_j-n_s\sum_jK_{sj}n_j .$$
Summed over $s$, the gain is half the loss:
$$\frac{dN}{dt}=-\frac12\sum_{i,j}K_{ij}n_in_j<0 .$$
Multiplied by $s$ and summed, provided the sums converge, the gain is $\frac12\sum(i+j)K_{ij}n_in_j$. By the symmetry of $K_{ij}$ this equals $\sum iK_{ij}n_in_j$, which is the loss. The number of atoms in islands is conserved while their count falls. $\square$

The statement does not say that every curve fits every mechanism. A given kernel and a given evaporation law each predict a shape, and data can reject either. Rejecting one law for mergers does not establish evaporation, because another kernel may fit.

## How an island moves without evaporating

Model A needs mobile islands. Atoms that run along the edge are sufficient to move an island, although the resulting $D$ depends on size, so the constant $K$ of model A remains an idealisation. Let $j$ be the number of atoms passing a point of the edge per unit time, and let $M$ be the edge mobility:
$$j=-M\,\partial_s\mu+\eta,\qquad \langle\eta(s,t)\,\eta(s',t')\rangle=2MkT\,\delta(s-s')\,\delta(t-t'),$$
where $s$ now denotes arc length. The noise $\eta$ comes from random hops, and its strength is the one required by thermal equilibrium.

Where the current diverges, the edge retreats with normal velocity $v=-\Omega\,\partial_sj$. The centre of an island of area $A=\pi R^2$ then moves as
$$\dot X=\frac1A\oint x\,v\,ds=\frac{\Omega}{A}\oint j\,\partial_sx\,ds$$
after integration by parts. On a circle $\mu$ is uniform, so the noise alone contributes. With $x=R\cos\varphi$ we have $(\partial_sx)^2=\sin^2\varphi$, whose integral around the edge is $\pi R$. Setting the noise strength of $\dot X$ equal to $2D$ gives
$$D=\frac{\Omega^2}{A^2}\,MkT\,\pi R=\frac{M\Omega^2kT}{\pi R^3}.\tag{7}$$
If $M$ does not depend on island size, $D$ falls as the power $-3/2$ of the number of atoms.

The same currents round off a merged pair. For $r=R+\varepsilon\cos2\varphi$ the curvature is $1/R+3\varepsilon\cos2\varphi/R^2$ to first order. With $\mu=\gamma\Omega$ times the curvature, $v=\Omega M\,\partial_s^2\mu$ and $\partial_s^2\to-4/R^2$, the deformation decays at the rate
$$\frac{12M\Omega^2\gamma}{R^4}=\frac{12\pi\gamma D}{kT\,R}.\tag{8}$$

## When the shape of the curve does carry information

Suppose $D$ varies as the power $-\alpha$ of island size. In a self-similar regime at fixed coverage, dimensional analysis gives $dN/dt=-c\,D\,N^2$, where $c$ is a number and $D$ is taken at the mean size. The mean size is proportional to $1/N$, so $D\propto N^\alpha$ and
$$\frac{dN}{dt}\propto-N^{2+\alpha}.$$
Hence $N^{-(1+\alpha)}$ grows linearly in time, and at late times $N\propto t^{-1/(1+\alpha)}$. The time to reach a quarter of the initial count, divided by the time to reach half, is
$$\frac{t_{1/4}}{t_{1/2}}=\frac{4^{1+\alpha}-1}{2^{1+\alpha}-1}.$$
This is 3 for constant $D$, as in the twin curves, and 6.66 for edge diffusion with $\alpha=3/2$. A long record can therefore separate model B from edge-diffusing islands, provided the size distributions have settled into their self-similar forms. Before that, the ratio also depends on the starting distribution. The first halving time alone is a single number, which either model can match; within the first halving the two curves differ only modestly, by about 8% at half the halving time.

The balance between the mechanisms can also shift. The relative loss rate $-\dot N/N$ varies as $N^{1+\alpha}$ for mergers and as $N$ for evaporation by (4). If each is taken with its own scaling law, their ratio falls as $N^\alpha$. For $\alpha>0$, coalescence may rule early and attachment-limited ripening late.

## A numerical case

Take round values: $T=300$ K, so $kT=0.02585$ eV; $a=0.29$ nm; $\gamma=0.30$ eV/nm; $\Theta=0.10$; $N_0=0.0050$ nm$^{-2}$. The mean island area is $0.10/0.0050=20$ nm$^2$, or 238 atoms, and the corresponding radius is $R_0=2.52$ nm. An island of this size has $D=0.0010$ nm$^2$/s.

The merger time was found by simulating Brownian discs in a periodic square. Discs that touch become one disc of the summed area, and detachment is forbidden. The clock starts at 800 discs, reached by mergers from a random arrangement of 3200 equal discs. Each case below is a single run. From run to run the halving times scatter by about 0.3 to 0.4 h, and the ratio $t_{1/4}/t_{1/2}$ by about 0.1 for constant $D$ and 0.7 for $\alpha=3/2$.

With constant $D$ the count halves in $2.2\times10^4$ s, or 6.0 h, and $t_{1/4}/t_{1/2}=3.10$. With $\alpha=3/2$ it halves in 6.8 h, and the ratio is 6.54. Both ratios lie near the scaling values 3 and 6.66.

Now read the constant-$D$ curve as Ostwald ripening. By (1), $K=2/(N_0t_{1/2})=0.0184$ nm$^2$/s. The critical radius follows from $R_{c0}^2=20/(\pi\times1.109)$ nm$^2$, so $R_{c0}=2.40$ nm. Equation (5) then gives the apparent coefficient
$$k=KN_0R_{c0}^2=5.3\times10^{-4}\ \text{nm}^2/\text{s}.$$
Write $\Gamma=\nu e^{-E/kT}$ with $\nu=10^{13}$ s$^{-1}$. The capillary length is $\ell=0.30\times0.29^2/0.02585=0.976$ nm, and the inferred detachment energy is
$$E=kT\ln\frac{\nu a\ell}{k}=0.94\ \text{eV}.$$
This looks reasonable, yet no atom detached in the simulation.

Suppose the true detachment energy is 1.00 eV. Then $\Gamma=1.6\times10^{-4}$ s$^{-1}$ and $k=4.5\times10^{-5}$ nm$^2$/s. Starting from distribution (3), evaporation alone would halve the count in $2R_{c0}^2/k=2.6\times10^5$ s, or 71 h, about 12 times the merger time. An exponential distribution of areas contains more small islands; integrating (2) from it gives about half of these 71 h, still well above the merger time. The energy error is only 0.06 eV because the energy depends on the logarithm of the rate; the coefficient itself is wrong by the factor 12.

## Neglected effects and real surfaces

The expansion in (2) is not very accurate here, since $\ell/R_0\approx0.39$. The full exponential raises the Gibbs–Thomson term by a factor 1.22 at $R_0$ and 1.51 at $R_0/2$. Integrating the growth law with the full exponential shortens the halving time from 71 h to about 48 h when starting from (3), and to about 21 h when starting from an exponential distribution of areas. The gap to the merger time shrinks from 12 to about 8 and 3.5, but does not close. The ratio $t_{1/4}/t_{1/2}$ starting from (3) rises from 3 to about 3.4.

Terrace diffusion acts the other way. Without an extra attachment barrier, the attachment coefficient is the terrace diffusion coefficient divided by $a$. Steady diffusion from a ring of radius $b$ adds a resistance in series, which slows the exchange by
$$1+\frac{R_0}{a}\ln\frac b{R_0}=11 .$$
Here $\pi b^2=1/N_0$, so $b/R_0=\Theta^{-1/2}$. Model B therefore overstates evaporation at such edges.

Reshaping is fast in this example. For a merged pair of radius $\sqrt2R_0$, with $D$ reduced by $2^{-3/2}$ as in (7), equation (8) gives 23 s, against hours between halvings. This is a small-deformation estimate; the neck of a fresh pair is a large deformation.

The parameters are meant to lie roughly in the regime of homoepitaxial metal islands on a (100) face near room temperature. They describe no particular metal. Real islands there have straight edges, kinks and corners, so $\alpha$ need not be $3/2$. In the single runs above, the first halving took 6.0 h for $\alpha=0$ and 6.8 h for $\alpha=3/2$; this difference lies within the run-to-run scatter. The detachment energy matters far more: if attachment is the slow step, as in model B, lowering it from 1.00 to 0.94 eV, with all else fixed, makes the two mechanisms about equally fast for the linearised law (2) started from (3), and makes evaporation the faster one with the full exponential and an exponential distribution of areas. The dominance of coalescence is thus a property of these inputs, not a rule for all surfaces.

## What can decide the mechanism

The size distribution gives a hint. In model B with the self-similar distribution (3), no island exceeds $4/\langle u^2\rangle=3.6$ times the mean area. The exponential distribution of model A puts 2.7% of islands beyond that size, and the constant-$D$ discs had 2.0% there when the clock started. The edge-diffusing discs had none among 800 in this run. Their tail is thin rather than absent, with typically zero to three such islands among 800, and a finite sample can easily miss it. A missing tail is therefore no proof of Ostwald ripening either. Nor does a tail exclude ripening, since such large islands can remain for some time from a broad initial distribution.

Following individual islands tests the two terms of (6) separately. Evaporation appears as the gradual shrinkage of isolated small islands until they vanish. Coalescence appears as contact followed by one island with the summed area. Displacement before contact shows that the islands were mobile; without it, two growing neighbours may simply have touched. Images must be frequent enough to distinguish an island that dissolved from one that merged between frames. Both kinds of event may occur in one experiment, and their separate counts give the share of each.
